# Static gain and relaxation bandwidth of a stabilized negative-capacitance stack

## The problem: gain that seems to be free

A ferroelectric with negative capacitance, in series with an ordinary dielectric, can put more voltage across the dielectric than the source supplies. The static gain grows as the two capacitances approach each other in magnitude. Tuning the stack towards this match also slows the response, although the ferroelectric's internal friction has not changed. In the simplest model the product of static gain and relaxation rate is fixed by the film's resistance and the dielectric's capacitance, and the negative capacitance drops out. These notes derive that statement and the correction it needs when the ferroelectric has a background permittivity.

## Model and conventions

The stack is a ferroelectric film of thickness $t_F$ and a linear dielectric of thickness $t_D$ and permittivity $\varepsilon_D$, between metal electrodes. All charges, capacitances and resistances are per unit area, so $c_D=\varepsilon_D/t_D$. The algebra is in atomic units with absolute permittivities (vacuum has $\varepsilon_0=1/4\pi$); written this way, the circuit equations have the same form in SI.

The polarization $P$ is taken as uniform and obeys the Landau-Khalatnikov equation

$$\rho\,\frac{dP}{dt}=E_F-\alpha P-\beta P^3,\qquad \alpha<0,\ \beta>0, \tag{1}$$

where $E_F$ is the field in the film and $\rho$ a constant viscosity. An ideal source fixes $V=V_F+V_D$, with $V_F=E_Ft_F$. Neither layer leaks, for now.

Let $P=P_0+\delta P$ around a stationary state. Since $(P_0+\delta P)^3=P_0^3+3P_0^2\,\delta P+\dots$, the first-order part of (1) is

$$\delta E_F=a\,\delta P+\rho\,\frac{d\,\delta P}{dt},\qquad a=\alpha+3\beta P_0^2. \tag{2}$$

The slope $a$ is negative for $P_0^2<|\alpha|/3\beta$. The static gain is $G=\delta V_D/\delta V$ after the response has settled, and $\lambda$ is the rate of the exponential approach to it, an angular frequency.

## The ideal case

Suppose first that polarization carries all the charge of the ferroelectric, $\delta Q=\delta P$. Multiplying (2) by $t_F$ gives

$$\delta V_F=\frac{\delta Q}{C_F}+R\,\frac{d\,\delta Q}{dt},\qquad C_F=\frac{1}{a\,t_F},\quad R=\rho\,t_F .$$

The film acts as a negative capacitance in series with a positive resistance. With $\delta V_D=\delta Q/c_D$, the loop equation is

$$R\,\frac{d\,\delta Q}{dt}=\delta V-S\,\delta Q,\qquad S=\frac1{c_D}+\frac1{C_F}. \tag{3}$$

For $\delta V=0$ the solution is $\delta Q\propto e^{-St/R}$. The state is stable if $S>0$, which for negative $C_F$ means $c_D<|C_F|$. The rate is $\lambda=S/R$. At rest $\delta Q=\delta V/S$, hence

$$G=\frac{1}{c_DS}=\frac{|C_F|}{|C_F|-c_D}>1 .$$

The product is

$$G\lambda=\frac{1}{c_DS}\cdot\frac{S}{R}=\frac{1}{R\,c_D}. \tag{4}$$

The net stiffness $S$, the one place where $C_F$ enters, cancels.

**Why it cancels.** Immediately after a voltage step no charge has moved, so neither capacitance has a changed voltage and the whole step falls on $R$. The dielectric voltage then rises at $\delta V/(Rc_D)$. An exponential that ends at $G\,\delta V$ with rate $\lambda$ starts with slope $G\lambda\,\delta V$. The product is thus the initial slew rate per volt, set before the negative capacitance has any charge to act on.

**Bandwidth.** For a drive $e^{i\omega t}$, (3) gives $\delta V_D/\delta V=G\lambda/(\lambda+i\omega)$. Its squared magnitude is half the static value at $\omega=\lambda$, so $\lambda$ is also the half-power bandwidth.

**Limits.** As $a\to0$, $1/C_F\to0$, so $G\to1$ and $\lambda\to1/(Rc_D)$. For positive $C_F$ the gain is below one and the response faster, with the same product. As $|C_F|\to c_D$ from above, $G$ diverges and $\lambda$ vanishes; the range of linear response shrinks as well, because the cubic term is then compared with a vanishing stiffness.

**What is held fixed.** Equation (4) compares stacks with equal $R$ and $c_D$. The negative capacitance must be varied through $a$, for instance by bias. Temperature or composition serve too if they leave $\rho$ unchanged. Varying $t_F$ changes $R=\rho t_F$ along with $C_F$, and the product then goes as $1/t_F$.

**Source resistance.** A resistance $r_s$ adds $r_s\,d\delta Q/dt$ to the loop voltage. It replaces $R$ by $R+r_s$ and leaves $G$ alone, so the product becomes $1/[(R+r_s)c_D]$, still free of $C_F$.

## Background permittivity

Electrons and the other lattice modes also polarize, much faster than $P$. With a background permittivity $\varepsilon_b$ the displacement is $D=\varepsilon_bE_F+P$. No free charge sits at the interface, so $V_D=D/c_D$ and

$$V=E_Ft_F+\frac{\varepsilon_bE_F+P}{c_D}.$$

Multiplying by $c_D$ and solving for the field,

$$E_F=\frac{c_DV-P}{K},\qquad K=c_Dt_F+\varepsilon_b. \tag{5}$$

The variation of (5), put into (2), gives

$$\rho\,\frac{d\,\delta P}{dt}=\frac{c_D\,\delta V}{K}-\Big(a+\frac1K\Big)\delta P,
\qquad \lambda=\frac{1+aK}{\rho K}. \tag{6}$$

Stability requires $1+aK>0$. At rest $\delta P=c_D\,\delta V/(1+aK)$ and $\delta E_F=a\,\delta P$, so $\delta V_D=(1+\varepsilon_ba)\,\delta P/c_D$ and

$$G=\frac{1+\varepsilon_ba}{1+aK}. \tag{7}$$

The product $G\lambda=(1+\varepsilon_ba)/(\rho K)$ now depends on $a$. The reason is that part of the dielectric voltage appears at once. With $\delta P=0$, (5) gives $\delta E_F=c_D\,\delta V/K$, hence an instantaneous gain

$$G_\infty=\frac{\varepsilon_b\,\delta E_F}{c_D\,\delta V}=\frac{\varepsilon_b}{K}.$$

This part does not relax and should not be counted with $\lambda$. Subtracting it,

$$G-G_\infty=\frac{K(1+\varepsilon_ba)-\varepsilon_b(1+aK)}{K(1+aK)}
=\frac{K-\varepsilon_b}{K(1+aK)}=\frac{c_Dt_F}{K(1+aK)},$$

because the two terms $\varepsilon_baK$ cancel. Multiplication by (6) gives

$$(G-G_\infty)\lambda=\frac{c_Dt_F}{\rho K^2}, \tag{8}$$

which is independent of $a$. It is again the initial slope of $V_D$ per volt, now measured just after the jump. For $\varepsilon_b\to0$, $K\to c_Dt_F$ and (8) returns to (4).

The uncorrected product falls from $1/(\rho K)$ at $a=0$ towards $(1-\varepsilon_b/K)/(\rho K)$ at the stability edge $a=-1/K$. Its relative fall over the whole negative-capacitance range is therefore less than $\varepsilon_b/K$.

## Worked example

The film is 15 nm thick, on 2 nm of SiO2. Rough values for ferroelectric hafnium-zirconium oxide are a remanent polarization $P_r=20$ µC/cm², a coercive field $E_c=1$ MV/cm and a relative background permittivity of 20; SiO2 has 3.9. The viscosity, 100 Ω cm, is a round model value.

The static curve $E=\alpha P+\beta P^3$ vanishes at $P_r^2=-\alpha/\beta$ and has its extremum at $P_r/\sqrt3$, where $|E|=2|\alpha|P_r/(3\sqrt3)$. Setting this equal to $E_c$,

$$\alpha=-\frac{3\sqrt3}{2}\frac{E_c}{P_r}=-0.130\ \frac{\text{MV/cm}}{\text{µC/cm}^2},\qquad \frac{1}{\alpha\varepsilon_0}=-86.9 .$$

**Ideal case.** Here $c_D=1.727$ and $C_F=-5.132$ µF/cm², so $G=1/(1-1.727/5.132)=1.51$. With $R=100\ \Omega\,\text{cm}\times1.5\times10^{-6}$ cm $=1.5\times10^{-4}$ Ω cm², the product is $1/(Rc_D)=3.86$ ns⁻¹, or $2.5\times10^{-6}$ eV after multiplication by $\hbar$.

**With background.** $K/\varepsilon_0=3.9\times15/2+20=49.25$, so $|\alpha|K=49.25/86.94=0.567$ and the stack is stable. Then $G=(1-20/86.94)/(1-0.567)=1.78$ and $G_\infty=20/49.25=0.406$. Equation (8) gives 1.36 ns⁻¹, or $9.0\times10^{-7}$ eV.

The nonlinear equation (1) was also integrated after a small voltage step, and gain and rate were read from the trace. With background, and rates in ns⁻¹:

| Case | $G$ | $\lambda$ | $G\lambda$ | $(G-G_\infty)\lambda$ |
|---|---|---|---|---|
| $0.5\,\alpha$ | 1.23 | 1.64 | 2.03 | 1.362 |
| $\alpha$ | 1.78 | 0.99 | 1.77 | 1.362 |
| $1.5\,\alpha$ | 4.36 | 0.34 | 1.50 | 1.362 |
| $\alpha$, biased | 1.51 | 1.24 | 1.86 | 1.362 |

The uncorrected product drifts by about a quarter between the first and third rows, while the corrected one stays put. Without background, the same four cases give $G\lambda=3.86$ ns⁻¹ each. Reducing the film to 12 nm at fixed $\alpha$ and $c_D$ raises this to 4.83 ns⁻¹, the factor 15/12 expected from $R$.

The biased row has $P_0=5$ µC/cm² and checks the algebra; it is not a usable operating point. There $E_F=\alpha P_0+\beta P_0^3=-0.61$ MV/cm, so $D=5-1.08=3.92$ µC/cm² and $V_D=3.92/1.727=2.3$ V. Across 2 nm this is 11 MV/cm, above the rough SiO2 breakdown field of 10 MV/cm.

Around zero bias there is ample room. A 50 mV step puts 88.8 mV on the dielectric, a field of 0.44 MV/cm, and the cubic term lowers the ratio $V_D/V$ over the step by only 0.01 percent, and the small-signal gain at the final state by 0.03 percent. A 50 Ω lead to a 1 µm² capacitor adds 0.33 percent to $R$. Since $r_s$ per unit area is 50 Ω times the area, a 100 µm² capacitor would have 33 percent added. With background permittivity the relaxation rate changes less than $R$ does, falling by about 11 percent for the larger capacitor, and the initial jump of the dielectric voltage takes a short but finite time.

## Leakage: "static" means a plateau

Let the dielectric have a conductance $g$ per area. Charge then collects at the interface, and the total current must be the same in both layers: $dD/dt=c_D\,dV_D/dt+gV_D$. At fixed $V=0$ and near $P=0$, $E_F=-V_D/t_F$, so

$$\rho\dot P=-aP-\frac{V_D}{t_F},\qquad \frac{K}{t_F}\dot V_D=\dot P-gV_D,$$

where $c_D+\varepsilon_b/t_F=K/t_F$ was used. For solutions $e^{st}$ these become $(\rho s+a)P=-V_D/t_F$ and $(Ks/t_F+g)V_D=sP$. Eliminating $P$ and $V_D$ and multiplying by $t_F$,

$$\rho Ks^2+(1+aK+\rho gt_F)s+a\,g\,t_F=0 .$$

The product of the roots is $agt_F/(\rho K)$, negative for $a<0$. One root is therefore positive for any $g>0$: leakage in the dielectric alone turns the stabilized state into a saddle. Physically, the interface charge slowly removes the depolarizing field that held the film in place. For small $g$ the quadratic term is negligible in the slow root, and

$$s\approx\frac{|a|\,g\,t_F}{1-|a|K}.$$

To size $g$, take direct tunnelling through a rectangular barrier and keep only the exponential factor $e^{-2t_Dq}$ of the transmission, where $q^2=\kappa^2+k^2$, $k$ is the lateral wavenumber and $\kappa$ the decay constant at $k=0$. Summing both spins over $k$, with $k\,dk=q\,dq$,

$$g=\frac{2e^2}{h}\int_\kappa^\infty\frac{q\,dq}{2\pi}\,e^{-2t_Dq}
=\frac{e^2}{2\pi h}\Big(\frac{\kappa}{t_D}+\frac{1}{2t_D^2}\Big)e^{-2\kappa t_D}.$$

A barrier of 3.1 eV and a mass of 0.4 electron masses, both rough, give $g=0.23$ S/cm². Since $|\alpha|t_F=1/(5.132$ µF/cm²$)$, the escape rate is $0.2256/(5.132\times10^{-6}\times0.4335)=1.0\times10^5$ s⁻¹, a time of about 10 µs. Relaxation takes 1.0 ns, so the two time constants are about four decades apart. The flat part between them is shorter: in this model the dielectric voltage stays within 10 percent of its plateau value from about 2 ns to 0.9 µs after a step. The estimate assumes that electrons find states at the interface freely; it omits conduction through defects, which would shorten the plateau. The dropped prefactor of the transmission matters too: with free-electron electrodes whose Fermi energy is between 3 and 12 eV, and with $\psi$ and $\psi'/m$ continuous at the interfaces, it raises $g$, and shortens the escape time, by a factor of roughly three to four; for smaller Fermi energies the factor is lower, and at 0.5 eV it is below one. The factor depends on the matching rule: with $\psi'$ itself continuous it runs from 3.5 at 3 eV down to 1.5 at 12 eV.

## Domains: the assumption most at risk

A film can lower its depolarizing energy by breaking into domains. Consider a wave $P_z=p\cos qx$, uniform through the thickness; $q$ is now its wavenumber along the film, not the decay constant of the tunnelling estimate. Inside each layer the potential obeys Laplace's equation and vanishes at the metal, so it varies as $\sinh$ of $q$ times the distance from the electrode. With interface value $\phi_i\cos qx$, continuity of normal displacement reads

$$p-\varepsilon_bq\coth(qt_F)\,\phi_i=\varepsilon_Dq\coth(qt_D)\,\phi_i .$$

The mean field in the film is $-\phi_i/t_F=-N(q)\,p$ (times $\cos qx$), with

$$N(q)=\frac{1}{t_Fq\,[\varepsilon_b\coth(qt_F)+\varepsilon_D\coth(qt_D)]}.$$

For $q\to0$, $\coth x\to1/x$ and $N\to1/K$, the uniform result. For large $q$, $N$ falls as $1/q$ and no longer stabilizes the film. A gradient energy $\tfrac12k|\nabla P|^2$, where $k$ is now a material coefficient, adds $kq^2$, so uniformity requires $a+kq^2+N(q)>0$ for every $q$. This is a necessary condition, since waves that vary through the thickness might be worse.

The coefficient $k$ can be read as a wall width. A wall satisfies $kP''=\alpha P+\beta P^3$. For $P=P_r\tanh(x/w)$, $P''=-(2/w^2)(P-P^3/P_r^2)$, while the right side is $-|\alpha|(P-P^3/P_r^2)$; hence $w=\sqrt{2k/|\alpha|}$. In the example, stability against waves uniform through the thickness needs $w$ above about 2.5 nm. At that threshold the critical wavelength is 21 nm; for narrower walls the most unstable wave is shorter. Waves free to vary through the thickness make the requirement stricter: solving for the best profile numerically, with no surface energy, raises the least $w$ to about 3.7 nm. Both thresholds assume polarization along the film normal only and an isotropic background permittivity; doubling the film's in-plane permittivity raises the second to about 5.0 nm.

## Beside real devices

The polarization, coercive field and background permittivity are in the usual range for hafnium-zirconium oxide. The film is somewhat thicker than the common 10 nm or so, and the oxide is thicker than the interfacial layer of a scaled transistor. The measured coercive field usually reflects nucleation of domains, so the intrinsic one may be larger; doubling it at fixed $P_r$ would double $|\alpha|K$ to 1.13 and make this stack unstable. The viscosity is poorly known; the relaxation rates and the gain-rate products scale as $1/\rho$, whereas the slow leakage rate found above does not contain $\rho$ as long as relaxation is much faster than escape. A viscosity 100 times larger changes the escape time by about 2 percent; one $10^4$ times larger roughly doubles it, and the plateau is then lost. Background polarization, present in any real film, moves the product from 3.86 to 1.77 ns⁻¹. The assumption most likely to fail is uniformity: walls in hafnia are generally calculated to be about a unit cell wide, roughly half a nanometre, well below even the 2.5 nm needed against waves uniform through the thickness. A film of this kind would be expected to split into domains. Its response then involves wall motion, which (1) with uniform $P$ does not describe, and the model cannot say how far the product would move. The results (4) and (8) apply to a film that stays uniform, at small signals, on the plateau between relaxation and leakage. The inputs and the main computed values are in the numerical output.

## Exercise

With background, show that the half-power frequency of the total response is $\omega=\lambda G/\sqrt{G^2-2G_\infty^2}$ when $G>\sqrt2\,G_\infty$.

*Solution.* The response is $G_\infty+(G-G_\infty)\lambda/(\lambda+i\omega)=(G\lambda+i\omega G_\infty)/(\lambda+i\omega)$. Setting $(G^2\lambda^2+G_\infty^2\omega^2)/(\lambda^2+\omega^2)=G^2/2$ gives $\omega^2(G^2-2G_\infty^2)=G^2\lambda^2$. For the nominal film, $G=1.776$ and $G_\infty=0.406$ put $\omega$ about 6 percent above $\lambda$.

## Numbers as computed

```
ferroelectric thickness: 15.0 nm
SiO2 thickness: 2.0 nm
remanent polarization (rough): 20.0 uC/cm2
intrinsic coercive field (rough): 1.0 MV/cm
relative background permittivity (rough): 20.0
relative SiO2 permittivity (rough): 3.9
viscosity rho (model value): 100 ohm cm
alpha: -0.1299 (MV/cm)/(uC/cm2)
beta: 3.2476e-04 (MV/cm)/(uC/cm2)^3
1/(alpha*eps0): -86.94 (no unit)
K/eps0: 49.25 (no unit)
dielectric capacitance: 1.727 uF/cm2
C_F without background: -5.132 uF/cm2
C_F with background: -3.951 uF/cm2
|alpha|*K, stable below 1: 0.5665
WITHOUT BACKGROUND: G; rate (1/ns); G*rate (1/ns)
  alpha x 0.5: 1.2022; 3.2117; 3.8612
  alpha x 1.0: 1.5070; 2.5622; 3.8612
  alpha x 1.5: 2.0188; 1.9127; 3.8612
  bias 5 uC/cm2: 1.3762; 2.8058; 3.8612
formula 1/(R c_D): 3.8612 1/ns
same, times hbar: 2.5415e-06 eV
product for 12 nm film: 4.8265 1/ns
WITH BACKGROUND: G; rate; G*rate; (G-G_inf)*rate (rates 1/ns)
  alpha x 0.5: 1.2347; 1.6437; 2.0295; 1.3620
  alpha x 1.0: 1.7760; 0.9942; 1.7657; 1.3620
  alpha x 1.5: 4.3577; 0.3447; 1.5019; 1.3620
  bias 5 uC/cm2: 1.5064; 1.2378; 1.8646; 1.3620
instantaneous gain G_inf: 0.4061
formula for exact invariant: 1.3620 1/ns
same, times hbar: 8.9646e-07 eV
NEGLECTED EFFECTS, nominal film with background
source step: 50 mV
dielectric voltage after step: 88.79 mV
polarization after step: 0.1991 uC/cm2
gain change from cubic term: -0.0100 percent
oxide field: 0.444 MV/cm
oxide breakdown field (rough): 10 MV/cm
lead: 50 ohm; capacitor area: 1.0 um2
lead resistance / R: 0.333 percent
barrier (rough): 3.1 eV; mass (rough): 0.4 m_e
tunnelling conductance: 2.256e-01 S/cm2
relaxation time: 1.006 ns
leakage escape time: 9.86 us
worst domain wavelength: 21.33 nm
least wall parameter w for uniformity: 2.546 nm
```
